# Rashba coefficient of a Kane well from valence-edge gradients and steps: a numerical check

```python
"""Rashba coefficient of an eight-band Kane quantum well.

Result under test: elimination of the valence components gives
  [Ec + kz A kz + A k^2 + B'(z) (sx ky - sy kx)] f = E f,
  A = C r + (P2/3) [2/(E-Ev) + 1/(E-Ev+so)],
  B = (P2/3) [1/(E-Ev) - 1/(E-Ev+so)],
and the k -> 0 spin slope of a subband is
  alpha = (integral of B' f^2, interface steps included) / norm,
  norm = integral of f^2 - (dA/dE) f'^2.
Ec, Ev: band edges; so: spin-orbit splitting; P2 = C * kane energy;
C = hbar^2/(2 m0); r: remote/free-electron term; f: conduction envelope.
Energies in eV, lengths in nm. The electron potential energy rises with z.
"""
from dataclasses import dataclass, replace
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.sparse.linalg import splu

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18


@dataclass(frozen=True)
class Well:
    width: float = 10.0
    field: float = 0.01      # eV/nm, equal to 0.1 MV/cm
    gap_w: float = 0.75
    gap_b: float = 1.45
    so_w: float = 0.33
    so_b: float = 0.30
    offset: float = 0.50     # conduction-band step
    kane: float = 19.0
    remote: float = 1.0
    grade: float = 0.0       # width of a linear composition ramp
    leak: float = 0.0        # depth of the field in each barrier
    charge: float = 0.0      # field drop over the well from space charge
    tilt_c: float = 1.0      # share of the potential acting on Ec
    tilt_v: float = 1.0      # share of the potential acting on Ev


def local(w, z, mid, E):
    """Ec, Ev, so, A, B at z; mid marks the layer when the step is sharp."""
    half = w.width / 2
    if w.grade == 0:
        x = 1.0 if abs(mid) < half else 0.0
    else:
        x = min(1.0, max(0.0, (half + w.grade / 2 - abs(z)) / w.grade))
    zf = min(max(z, -half - w.leak), half + w.leak)
    zw = min(max(z, -half), half)
    U = w.field * zf - w.charge * (zw * zw - half * half) / (2 * w.width)
    Ec = (1 - x) * w.offset + w.tilt_c * U
    Ev = -x * w.gap_w + (1 - x) * (w.offset - w.gap_b) + w.tilt_v * U
    so = x * w.so_w + (1 - x) * w.so_b
    g = E - Ev
    P2 = C * w.kane
    A = C * w.remote + P2 / 3 * (2 / g + 1 / (g + so))
    B = P2 / 3 * (1 / g - 1 / (g + so))
    return Ec, Ev, so, A, B


def breakpoints(w):
    h, g = w.width / 2, w.grade / 2
    right = {h, h - g, h + g, h + w.leak}
    return sorted(right | {-p for p in right})


def shoot(w, E, k=0.0, s=1, dense=False):
    """Integrate f and the flux u = A f' - s k B f; return end mismatch."""
    pts = breakpoints(w)
    Ec, _, _, A, B = local(w, pts[0], pts[0] - 1, E)
    y = [1.0, A * np.sqrt((Ec - E) / A + k * k) - s * k * B]
    pieces = []
    for a, b in zip(pts[:-1], pts[1:]):
        mid = (a + b) / 2

        def rhs(z, v):
            ec, _, _, aa, bb = local(w, z, mid, E)
            df = (v[1] + s * k * bb * v[0]) / aa
            return [df, (ec + aa * k * k - E) * v[0] - s * k * bb * df]

        sol = solve_ivp(rhs, (a, b), y, method="DOP853", rtol=1e-11,
                        atol=1e-13, dense_output=dense)
        pieces.append((a, b, mid, sol))
        y = sol.y[:, -1]
    Ec, _, _, A, B = local(w, pts[-1], pts[-1] + 1, E)
    kap = np.sqrt((Ec - E) / A + k * k)
    return y[1] + (A * kap + s * k * B) * y[0], pieces


def level(w, k=0.0, s=1, number=1):
    def miss(E):
        return shoot(w, E, k, s)[0]
    E, old, found = -0.10, miss(-0.10), 0
    while True:
        new = miss(E + 0.02)
        if old * new < 0:
            found += 1
            if found == number:
                return brentq(miss, E, E + 0.02, xtol=1e-15, rtol=1e-14)
        E, old = E + 0.02, new


def rashba(w):
    """Evaluate the integral formula for alpha and related averages."""
    E = level(w)
    pieces = shoot(w, E, dense=True)[1]
    nodes, weights = np.polynomial.legendre.leggauss(40)
    d = 1e-5

    def values(z, mid):
        ec, ev, _, a, b = local(w, z, mid, E)
        return np.array([ec, ev, b, 1 / a])

    def slope_A(z, mid):
        return (local(w, z, mid, E + d)[3]
                - local(w, z, mid, E - d)[3]) / (2 * d)

    def tail(z, mid, f):
        ec, _, _, a, _ = local(w, z, mid, E)
        kap = np.sqrt((ec - E) / a)
        return np.array([1, kap**2, -slope_A(z, mid) * kap**2]) \
            * f * f / (2 * kap)

    first, last = pieces[0], pieces[-1]
    total = tail(first[0], first[0] - 1, first[3].y[0, 0])
    total = total + tail(last[1], last[1] + 1, last[3].y[0, -1])
    smooth = np.zeros(4)
    for a, b, mid, sol in pieces:
        for x, wt in zip(nodes, weights):
            z, wz = mid + x * (b - a) / 2, wt * (b - a) / 2
            f, u = sol.sol(z)
            df = u / local(w, z, mid, E)[3]
            total += wz * np.array([f * f, df * df,
                                    -slope_A(z, mid) * df * df])
            grad = (values(z + d, mid) - values(z - d, mid)) / (2 * d)
            smooth += wz * grad * np.array([f * f, f * f, f * f, u * u])
    norm = total[0] + total[2]
    mids = [first[0] - 1] + [p[2] for p in pieces] + [last[1] + 1]
    places = [(p[0], p[3].y[:, 0]) for p in pieces]
    places.append((last[1], last[3].y[:, -1]))
    steps, jumps = np.zeros(4), []
    for i, (z, (f, u)) in enumerate(places):
        jump = values(z, mids[i + 1]) - values(z, mids[i])
        steps += jump * np.array([f * f, f * f, f * f, u * u])
        jumps.append((jump[2], f * f / norm))
    return dict(E=E, smooth=smooth / norm, steps=steps / norm, jumps=jumps,
                alpha=(smooth[2] + steps[2]) / norm,
                valence=total[2] / norm, kz2=total[1] / total[0])


# Spin and orbital matrices: valence space is (X, Y, Z) times spin.
SIG = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
       np.array([[1, 0], [0, -1]], complex)]
LEVI = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[i, j, k], LEVI[i, k, j] = 1, -1
LS = sum(np.kron(-1j * LEVI[i], SIG[i]) for i in range(3))


def eight_band(w, h, kx, ky, centre, gamma=0.0):
    """Two eigenstates nearest centre of the full eight-band matrix.

    Conduction parts live on grid nodes, valence parts on midpoints."""
    reach = w.width / 2 + 12
    n = int(round(2 * reach / h))
    zn = -reach + h * np.arange(1, n)
    zm = -reach + h * (np.arange(n) + 0.5)
    D = sp.diags([np.ones(n - 1), -np.ones(n - 1)], [0, -1],
                 shape=(n, n - 1)) / h
    M = sp.diags([np.ones(n - 1), np.ones(n - 1)], [0, -1],
                 shape=(n, n - 1)) / 2
    ec = [(local(w, z, z - h / 4, 0.0)[0] + local(w, z, z + h / 4, 0.0)[0])
          / 2 for z in zn]
    edge = np.array([local(w, z, z, 0.0)[1:3] for z in zm])
    k2 = kx * kx + ky * ky
    hc = sp.diags(ec) + C * w.remote * (D.T @ D + k2 * sp.eye(n - 1))
    hv = sp.kron(sp.eye(6), sp.diags(edge[:, 0] - edge[:, 1] / 3)
                 - C * gamma * (D @ D.T + k2 * sp.eye(n)))
    hv = hv + sp.kron(sp.csr_matrix(LS), sp.diags(edge[:, 1] / 3))
    P = np.sqrt(C * w.kane)
    link = sp.vstack([sp.kron(sp.eye(2), P * op)
                      for op in (kx * M, ky * M, -1j * D)])
    H = sp.bmat([[sp.kron(sp.eye(2), hc), link.conj().T],
                 [link, hv]]).tocsc().astype(complex)
    lu = splu((H - centre * sp.eye(H.shape[0])).tocsc())
    rng = np.random.default_rng(1)
    V = rng.normal(size=(H.shape[0], 2)) + 0j
    for _ in range(14):
        V = np.linalg.qr(lu.solve(V))[0]
    small = V.conj().T @ (H @ V)
    vals, vecs = np.linalg.eigh((small + small.conj().T) / 2)
    lower = (V @ vecs[:, 0])[:2 * (n - 1)].reshape(2, n - 1)
    spin = [np.real(np.sum(lower.conj() * (s @ lower)))
            / np.sum(abs(lower)**2) for s in SIG]
    return vals, spin


def matrix_slope(w, h=0.1, kx=0.002, ky=0.0, gamma=0.0):
    vals, spin = eight_band(w, h, kx, ky, level(w) + 1e-3, gamma)
    return (vals[1] - vals[0]) / (2 * np.hypot(kx, ky)), vals.mean(), spin


def extrapolate(coarse, fine):
    return (4 * fine - coarse) / 3


def inverse_mass(w, gap, so):
    return w.remote + w.kane / 3 * (2 / gap + 1 / (gap + so))


base = Well()

# Valence resolvent by explicit inversion.
gap_test, so_test = 0.81, 0.33
resolvent = np.linalg.inv((gap_test + so_test / 3) * np.eye(6)
                          - so_test / 3 * LS)
a_part = (2 / gap_test + 1 / (gap_test + so_test)) / 3
b_part = (1 / gap_test - 1 / (gap_test + so_test)) / 3
assert np.allclose(resolvent, a_part * np.eye(6) + b_part * LS, atol=1e-12)

# Band-edge mass from the bulk eight-band matrix in an oblique direction.
masses = []
for gap, so in [(base.gap_w, base.so_w), (base.gap_b, base.so_b)]:
    kv = 0.01 * np.array([1, 2, 2]) / 3
    Hb = np.zeros((8, 8), complex)
    Hb[:2, :2] = C * base.remote * (kv @ kv) * np.eye(2)
    Hb[2:, 2:] = (-gap - so / 3) * np.eye(6) + so / 3 * LS
    Hb[2:, :2] = np.sqrt(C * base.kane) * np.kron(kv[:, None], np.eye(2))
    Hb[:2, 2:] = Hb[2:, :2].conj().T
    top = np.linalg.eigvalsh(Hb)[-1]
    inv_m = inverse_mass(base, gap, so)
    assert abs(top / (C * (kv @ kv)) / inv_m - 1) < 5e-4
    masses.append(1 / inv_m)

# Integral formula, shooting slope and full matrix slope.
res = rashba(base)
alpha, E1 = res["alpha"], res["E"]
dk = 0.002
shoot_alpha = (level(base, dk, 1) - level(base, dk, -1)) / (2 * dk)
coarse = matrix_slope(base, 0.1)
fine = matrix_slope(base, 0.05)
full_alpha = extrapolate(coarse[0], fine[0])
full_E = extrapolate(coarse[1], fine[1])
assert abs(shoot_alpha / alpha - 1) < 2e-4
assert abs(full_alpha / alpha - 1) < 1e-3
# The matrix energy contains the small in-plane kinetic energy at dk.
pair_mean = (level(base, dk, 1) + level(base, dk, -1)) / 2
assert abs(full_E - pair_mean) < 1e-5
assert alpha > 0 and fine[2][1] > 0.99
oblique = matrix_slope(base, 0.1, dk / np.sqrt(2), dk / np.sqrt(2))
assert abs(oblique[0] / coarse[0] - 1) < 1e-5
# Dropping the interface steps must spoil the agreement.
assert abs(res["smooth"][2] - full_alpha) > 0.05 * full_alpha

# Mean conduction force equals the mass-gradient term.
force_c = res["smooth"][0] + res["steps"][0]
force_mass = res["smooth"][3] + res["steps"][3]
force_v = res["smooth"][1] + res["steps"][1]
assert abs(force_c - force_mass) < 1e-6 * res["smooth"][0]
assert res["steps"][0] < 0 < res["steps"][1]

# Cases in which the splitting must vanish, and one in which it must not.
symmetric = matrix_slope(replace(base, field=0.0))[0]
no_so = matrix_slope(replace(base, so_w=0.0, so_b=0.0))[0]
flat_valence = replace(base, tilt_v=0.0, so_b=base.so_w,
                       gap_b=base.gap_w + base.offset)
only_c = matrix_slope(flat_valence)[0]
only_v = matrix_slope(replace(base, tilt_c=0.0))[0]
assert max(symmetric, no_so, only_c) < 1e-7
assert only_v > 0.1 * alpha
sym = rashba(replace(base, field=0.0))
sym_left = sym["jumps"][0][0] * sym["jumps"][0][1]
assert abs(sym["alpha"]) < 1e-8 and sym_left > 1e-5

# A narrow composition ramp must approach the sharp-step result.
narrow = rashba(replace(base, grade=0.05))["alpha"]
assert abs(narrow / alpha - 1) < 5e-3

# Finite wavevector: eliminated equation against the full matrix.
density = 1e12 * 1e-14
kF = np.sqrt(2 * np.pi * density)
up, down = level(base, kF, 1), level(base, kF, -1)
split = up - down
pairs = [eight_band(base, h, kF, 0.0, (up + down) / 2 + 2e-3)[0]
         for h in (0.1, 0.05)]
full_split = extrapolate(pairs[0][1] - pairs[0][0],
                         pairs[1][1] - pairs[1][0])
assert abs(full_split / split - 1) < 1e-3
fermi = (up + down) / 2 - E1
mass_F = C * kF**2 / fermi

# Sizes of neglected effects.
kane_big = 25.0
bare = kane_big / 3 * (2 / base.gap_w + 1 / (base.gap_w + base.so_w))
remote_big = 1 / masses[0] - bare
eps_r = 13.9
charge = const.e * density * 1e18 / (eps_r * const.epsilon_0) * 1e-9
variants = [
    ("E_P 25 eV, same well mass",
     replace(base, kane=kane_big, remote=remote_big)),
    ("both gaps +0.06 eV (cold)",
     replace(base, gap_w=base.gap_w + 0.06, gap_b=base.gap_b + 0.06)),
    ("uniform space charge, same mean field", replace(base, charge=charge)),
    ("field 3 nm into barriers", replace(base, leak=3.0)),
    ("interfaces graded over 0.6 nm", replace(base, grade=0.6)),
]
changes = [(name, 100 * (rashba(v)["alpha"] / alpha - 1))
           for name, v in variants]
gamma_v = 2.0
kinetic = 100 * (matrix_slope(base, 0.1, gamma=gamma_v)[0] / coarse[0] - 1)
dressel = 0.03
E2 = level(base, number=2)
mobility = 1e4
broad = const.hbar / (mobility * 1e-4 * mass_F * const.m_e)


def decay(E):
    g = E + base.gap_w
    A = C * base.remote + C * base.kane / 3 * (2 / g + 1 / (g + base.so_w))
    return np.sqrt(-E / A)


zener = 2 / base.field * quad(decay, -base.gap_w + 1e-12, 0)[0]
zs = np.linspace(-8, 8, 1601)
smallest = min(E1 - local(base, z, z, E1)[1] for z in zs)
assert smallest > 0

print(f"hbar^2/(2 m0) = {C:.6f} eV nm^2")
print(f"well width = {base.width:.1f} nm")
print(f"field in well = {base.field * 10:.2f} MV/cm")
print(f"gap well, barrier = {base.gap_w:.2f}, {base.gap_b:.2f} eV")
print(f"so splitting well, barrier = {base.so_w:.2f}, {base.so_b:.2f} eV")
print(f"conduction step = {base.offset:.2f} eV")
print(f"valence step = {base.gap_b - base.gap_w - base.offset:.2f} eV")
print(f"Kane energy E_P = {base.kane:.1f} eV")
print(f"edge mass well, barrier = {masses[0]:.4f}, {masses[1]:.4f} m0")
print(f"E1 from mid-well Ec = {E1 * 1e3:.3f} meV")
print(f"valence weight of state = {100 * res['valence']:.2f} %")
for side, (jump, dens) in zip(("left", "right"), res["jumps"]):
    print(f"{side} jump of B = {jump * 1e3:.3f} meV nm^2")
    print(f"{side} edge density f^2/norm = {dens:.6f} 1/nm")
    print(f"{side} step part of alpha = {jump * dens * 1e3:.4f} meV nm")
print(f"in-well slope part = {res['smooth'][2] * 1e3:.4f} meV nm")
print(f"interface part = {res['steps'][2] * 1e3:.4f} meV nm")
print(f"alpha, formula = {alpha * 1e3:.4f} meV nm")
print(f"alpha, formula = {alpha * 1e-9:.4e} eV m")
print(f"alpha, shooting = {shoot_alpha * 1e3:.4f} meV nm")
print(f"alpha, eight-band matrix = {full_alpha * 1e3:.4f} meV nm")
print(f"mean Ec slope: in well = {res['smooth'][0] * 1e3:.4f} meV/nm")
print(f"mean Ec slope: steps = {res['steps'][0] * 1e3:.4f} meV/nm")
print(f"mean Ec slope: total = {force_c * 1e3:.4f} meV/nm")
print(f"mass-gradient term = {force_mass * 1e3:.4f} meV/nm")
print(f"mean Ev slope: steps = {res['steps'][1] * 1e3:.4f} meV/nm")
print(f"mean Ev slope: total = {force_v * 1e3:.4f} meV/nm")
print(f"zero field: left step part = {sym_left * 1e3:.4f} meV nm")
print(f"only Ec tilted, Ev flat: |alpha| = {only_c * 1e3:.1e} meV nm")
print(f"only Ev tilted: |alpha| = {only_v * 1e3:.4f} meV nm")
print(f"sheet density = {density * 1e14:.1e} 1/cm^2")
print(f"kF = {kF:.4f} 1/nm")
print(f"Fermi energy above E1 = {fermi * 1e3:.2f} meV")
print(f"splitting at kF, eliminated = {split * 1e3:.4f} meV")
print(f"splitting at kF, matrix = {full_split * 1e3:.4f} meV")
print(f"linear estimate 2 alpha kF = {2 * alpha * kF * 1e3:.4f} meV")
for name, change in changes:
    print(f"{name}: alpha {change:+.1f} %")
print(f"isotropic valence kinetic term, gamma {gamma_v:.0f}: alpha {kinetic:+.1f} %")
print(f"space-charge field drop = {charge * 10:.3f} MV/cm")
print(f"mean kz^2 = {res['kz2']:.5f} 1/nm^2")
print(f"Dresselhaus, rough 0.03 eV nm^3: "
      f"{dressel * res['kz2'] * 1e3:.2f} meV nm")
print(f"smallest E-Ev = {smallest:.4f} eV")
print(f"interband tunnelling exponent = {zener:.1f}")
print(f"E2-E1 = {(E2 - E1) * 1e3:.1f} meV")
print(f"kT at 300 K = {const.k * 300 / const.e * 1e3:.2f} meV")
print(f"hbar/tau at 1e4 cm2/Vs, mass from Fermi energy = {broad * 1e3:.2f} meV")
print("done: every assertion held")
```

Running it gives:

```
hbar^2/(2 m0) = 0.038100 eV nm^2
well width = 10.0 nm
field in well = 0.10 MV/cm
gap well, barrier = 0.75, 1.45 eV
so splitting well, barrier = 0.33, 0.30 eV
conduction step = 0.50 eV
valence step = 0.20 eV
Kane energy E_P = 19.0 eV
edge mass well, barrier = 0.0421, 0.0749 m0
E1 from mid-well Ec = 46.780 meV
valence weight of state = 4.09 %
left jump of B = 28.562 meV nm^2
left edge density f^2/norm = 0.030846 1/nm
left step part of alpha = 0.8810 meV nm
right jump of B = -37.701 meV nm^2
right edge density f^2/norm = 0.009107 1/nm
right step part of alpha = -0.3433 meV nm
in-well slope part = 1.7403 meV nm
interface part = 0.5377 meV nm
alpha, formula = 2.2780 meV nm
alpha, formula = 2.2780e-12 eV m
alpha, shooting = 2.2779 meV nm
alpha, eight-band matrix = 2.2779 meV nm
mean Ec slope: in well = 9.3360 meV/nm
mean Ec slope: steps = -10.8693 meV/nm
mean Ec slope: total = -1.5333 meV/nm
mass-gradient term = -1.5333 meV/nm
mean Ev slope: steps = 4.3477 meV/nm
mean Ev slope: total = 13.6837 meV/nm
zero field: left step part = 0.5749 meV nm
only Ec tilted, Ev flat: |alpha| = 5.2e-12 meV nm
only Ev tilted: |alpha| = 1.6170 meV nm
sheet density = 1.0e+12 1/cm^2
kF = 0.2507 1/nm
Fermi energy above E1 = 48.58 meV
splitting at kF, eliminated = 0.9629 meV
splitting at kF, matrix = 0.9629 meV
linear estimate 2 alpha kF = 1.1420 meV
E_P 25 eV, same well mass: alpha +32.7 %
both gaps +0.06 eV (cold): alpha -15.1 %
uniform space charge, same mean field: alpha +7.2 %
field 3 nm into barriers: alpha +1.9 %
interfaces graded over 0.6 nm: alpha +0.2 %
isotropic valence kinetic term, gamma 2: alpha +0.1 %
space-charge field drop = 0.130 MV/cm
mean kz^2 = 0.05115 1/nm^2
Dresselhaus, rough 0.03 eV nm^3: 1.53 meV nm
smallest E-Ev = 0.7469 eV
interband tunnelling exponent = 56.4
E2-E1 = 134.3 meV
kT at 300 K = 25.85 meV
hbar/tau at 1e4 cm2/Vs, mass from Fermi energy = 2.35 meV
done: every assertion held
```
